**Generalized norm conservation with two reference energies**

The program tests the identity $B_{ij}-B_{ji}=(\varepsilon_i-\varepsilon_j)q_{ij}$, where $B_{ij}=\langle\varphi_i|\chi_j\rangle$ and $q_{ij}=\langle u_i|u_j\rangle-\langle\varphi_i|\varphi_j\rangle$ are integrals inside the core radius. Here $u_i$ and $\varphi_i$ are the all-electron and pseudo radial functions at energy $\varepsilon_i$, and $\chi_i=(\varepsilon_i-T-V_{\rm loc})\varphi_i$. Three sets of pseudo functions are compared for a model atom: all $q_{ij}=0$, only $q_{12}=0$, and unconstrained norms with an ultrasoft overlap operator. The assertions cover the identity for each set, the symmetry of the ultrasoft matrix, and the logarithmic derivatives and their energy slopes at both references. They also require that the constraint Jacobian has rank $2M+3$, that the projector strengths agree with a direct diagonalization of the nonlocal operator, and that the pseudo atom reproduces the valence level. The output shows that $q_{12}=0$ suffices for a symmetric $B$, while wrong norms shift the energy slopes by the predicted amounts. With $M=5$ matching conditions and ten basis functions per pseudo function, it finds 13 independent constraints and 7 free parameters. With all $q_{ij}=0$, no ghost level appears below the valence level. The set with only $q_{12}=0$ has a spurious pole of the logarithmic derivative near 0.16 eV, between the two references, so its value at 2.5 eV lies on a different branch from the all-electron one.

## Verification by program

```python
"""Generalized norm conservation for two reference energies in one s channel.

Result under test: with B_ij = <phi_i|chi_j> and q_ij = <u_i|u_j> - <phi_i|phi_j>
(integrals inside the core radius rc),
    B_ij - B_ji = (e_i - e_j) q_ij,
so q = 0 makes V_NL = sum |beta_i> B_ij <beta_j| Hermitian, and the logarithmic
derivative then has the all-electron value and energy slope at each e_i.
Two references with M matching conditions each carry 2M + 3 constraints.

u_i: all-electron radial functions, scaled to 1 at rc; phi_i: pseudo functions;
chi_i = (e_i - T - V_loc) phi_i; beta_i: projectors dual to phi_i.
Internal units are atomic units; printed numbers are in eV and angstrom.
"""
import numpy as np
import mpmath as mp
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10

core_charge = 3.0
screening = 0.2 / ANG
rc = 1.2 / ANG
box = 16.0 / ANG
M = 5            # matched quantities at rc: value and four derivatives
N = 10           # basis functions per pseudo function
r_start = 1e-6


def potential(r, exp=np.exp):
    return -(1 + (core_charge - 1) * exp(-r / screening)) / r


# ---------- all-electron side ----------
def shoot(energy, r_end):
    """Regular solution at r_end: value, slope and number of nodes."""
    def rhs(r, y):
        return [y[1], 2 * (potential(r) - energy) * y[0]]
    start = [r_start - core_charge * r_start**2, 1 - 2 * core_charge * r_start]
    sol = solve_ivp(rhs, (r_start, r_end), start, method="DOP853",
                    rtol=1e-12, atol=1e-14,
                    t_eval=np.linspace(r_start, r_end, 1500))
    assert sol.success
    u = sol.y[0]
    return u[-1], sol.y[1, -1], int(np.sum(u[1:] * u[:-1] < 0))


def level(nodes):
    """Bound s level with the given node number, u = 0 at the box radius."""
    low, high = -3.0, 0.0
    n_low, n_high = shoot(low, box)[2], shoot(high, box)[2]
    while not (n_low == nodes and n_high == nodes + 1):
        mid = 0.5 * (low + high)
        n_mid = shoot(mid, box)[2]
        if n_mid <= nodes:
            low, n_low = mid, n_mid
        else:
            high, n_high = mid, n_mid
    return brentq(lambda e: shoot(e, box)[0], low, high, xtol=1e-12)


core_level, valence_level, next_level = level(0), level(1), level(2)
energies = np.array([valence_level, 10.0 / EV])


def pair_rhs(r, y):
    v = potential(r)
    return [y[1], 2 * (v - energies[0]) * y[0],
            y[3], 2 * (v - energies[1]) * y[2],
            y[0]**2, y[0] * y[2], y[2]**2]


first = [r_start - core_charge * r_start**2, 1 - 2 * core_charge * r_start]
pair = solve_ivp(pair_rhs, (r_start, rc), first + first + [0, 0, 0],
                 method="DOP853", rtol=1e-12, atol=1e-14).y[:, -1]
edge_value = np.array([pair[0], pair[2]])
edge_slope = np.array([pair[1], pair[3]]) / edge_value
ae_overlap = (np.array([[pair[4], pair[5]], [pair[5], pair[6]]])
              / np.outer(edge_value, edge_value))
# overlap from quadrature against the boundary Wronskian
wronskian = edge_slope[1] - edge_slope[0]
assert abs((energies[1] - energies[0]) * ae_overlap[0, 1]
           + 0.5 * wronskian) < 1e-8

v0, v1, v2 = [float(mp.diff(lambda r: potential(r, mp.exp), rc, k))
              for k in range(3)]


def edge_jet(i):
    """Value and four derivatives of the scaled u_i at rc."""
    e, d1 = energies[i], edge_slope[i]
    d2 = 2 * (v0 - e)
    d3 = 2 * v1 + 2 * (v0 - e) * d1
    d4 = 2 * v2 + 4 * v1 * d1 + 2 * (v0 - e) * d2
    return np.array([1.0, d1, d2, d3, d4])


# ---------- pseudo side: odd Legendre polynomials, orthonormal on (0, rc) ----------
def basis(x, count, order=0):
    return np.array([np.sqrt((2 * n + 1) / rc)
                     * Legendre.basis(n).deriv(order)(x) / rc**order
                     for n in range(1, 2 * count, 2)])


nodes_x, weights = leggauss(80)
x = 0.5 * (nodes_x + 1)
w = 0.5 * weights * rc
# V_loc = a + b x^2 + c x^4 joins V with two continuous derivatives
loc = np.linalg.solve([[1, 1, 1], [0, 2, 4], [0, 2, 12]],
                      [v0, v1 * rc, v2 * rc**2])
v_loc = loc[0] + loc[1] * x**2 + loc[2] * x**4
f0, f2 = basis(x, N), basis(x, N, 2)
curvature = (f2 * w) @ f2.T
edge_rows = np.array([basis(1.0, N, k) for k in range(M)])


def pseudo(jet, norm=None, partner=None, overlap=0.0):
    """Smoothest function with the given jet at rc, norm and overlap."""
    rows, target = edge_rows.copy(), jet.copy()
    if partner is not None:
        rows, target = np.vstack([rows, partner]), np.append(target, overlap)
    scale = np.linalg.norm(rows, axis=1)
    rows, target = rows / scale[:, None], target / scale
    c0 = np.linalg.pinv(rows) @ target
    free = null_space(rows)
    k, rot = eigh(free.T @ curvature @ free)
    free = free @ rot
    b = free.T @ curvature @ c0
    if norm is None:
        return c0 - free @ (b / k)
    rest = norm - c0 @ c0
    assert rest > 0, "norm condition not feasible in this basis"
    t = np.sqrt(rest)
    shift = brentq(lambda m: np.sum((b / (k - k[0] + m))**2) - rest,
                   0.999 * abs(b[0]) / t, 1.001 * np.linalg.norm(b) / t)
    y = -b / (k - k[0] + shift)
    return c0 + free @ (y * t / np.linalg.norm(y))


def analyse(coef):
    """q, B, projectors and chi, all from quadrature of the definitions."""
    phi, phi2 = coef @ f0, coef @ f2
    chi = energies[:, None] * phi + 0.5 * phi2 - v_loc * phi
    q = ae_overlap - (phi * w) @ phi.T
    B = (phi * w) @ chi.T
    beta = np.linalg.inv(B).T @ chi
    return q, B, beta, chi


jets = [edge_jet(0), edge_jet(1)]


def constrained_pair(factor):
    c1 = pseudo(jets[0], factor * ae_overlap[0, 0])
    c2 = pseudo(jets[1], factor * ae_overlap[1, 1], c1, ae_overlap[0, 1])
    return np.array([c1, c2])


coef_nc = constrained_pair(1.0)
coef_big = constrained_pair(1.2)
coef_us = np.array([pseudo(jets[0]), pseudo(jets[1])])
q_nc, B_nc, beta_nc, chi_nc = analyse(coef_nc)
q_big, B_big, beta_big, _ = analyse(coef_big)
q_us, B_us, beta_us, _ = analyse(coef_us)

# symmetry defect of B against the generalized norm defect
gap = energies[0] - energies[1]
for q, B in ((q_nc, B_nc), (q_big, B_big), (q_us, B_us)):
    assert abs(B[0, 1] - B[1, 0] - gap * q[0, 1]) < 1e-7
assert np.max(np.abs(q_nc)) < 1e-8
assert abs(B_nc[0, 1] - B_nc[1, 0]) < 1e-7
assert abs(B_big[0, 1] - B_big[1, 0]) < 1e-7 and abs(q_big[0, 0]) > 1e-3
assert abs(q_us[0, 1]) > 1e-5
D_us = B_us + q_us * energies[None, :]
assert abs(D_us[0, 1] - D_us[1, 0]) < 1e-7
# chi vanishes at rc
for i in range(2):
    chi_edge = ((energies[i] - v0) * (coef_nc[i] @ basis(1.0, N))
                + 0.5 * coef_nc[i] @ basis(1.0, N, 2))
    assert abs(chi_edge) < 1e-7

# ---------- logarithmic derivatives from a Galerkin solution inside rc ----------
g0, g1, g_edge = basis(x, 20), basis(x, 20, 1), basis(1.0, 20)


def log_ps(energy, beta, B, q=None):
    coupling = B if q is None else B - energy * q
    p = (g0 * w) @ beta.T
    matrix = (0.5 * (g1 * w) @ g1.T + (g0 * w * (v_loc - energy)) @ g0.T
              + p @ coupling @ p.T)
    return 2.0 / (g_edge @ np.linalg.solve(matrix, g_edge))


def log_ae(energy):
    value, slope, _ = shoot(energy, rc)
    return slope / value


def energy_slope(function, energy, h=5e-4):
    return (function(energy + h) - function(energy - h)) / (2 * h)


def log_nc(e):
    return log_ps(e, beta_nc, B_nc)


def log_big(e):
    return log_ps(e, beta_big, B_big)


def log_us(e):
    return log_ps(e, beta_us, D_us, q_us)


slopes = []
for i, e in enumerate(energies):
    for function in (log_nc, log_big, log_us):
        assert abs(function(e) - log_ae(e)) < 1e-6
    s = [energy_slope(f, e) for f in (log_ae, log_nc, log_big, log_us)]
    tol = 1e-4 * max(1.0, abs(s[0]))     # finite-difference error
    assert abs(s[0] + 2 * ae_overlap[i, i]) < tol
    assert abs(s[1] - s[0]) < tol
    assert abs(s[2] - s[0] - 2 * q_big[i, i]) < tol
    assert abs(s[3] - s[0]) < tol
    slopes.append(s)


# ---------- number of independent constraints ----------
def constraints(flat):
    c = flat.reshape(2, N)
    phi = c @ f0
    gram = (phi * w) @ phi.T
    rows = edge_rows / np.linalg.norm(edge_rows, axis=1)[:, None]
    return np.concatenate([rows @ c[0], rows @ c[1],
                           [gram[0, 0], gram[0, 1], gram[1, 1]]])


point = coef_nc.ravel()
step = 1e-3      # central differences are exact for quadratic constraints
jacobian = np.array([(constraints(point + step * d)
                      - constraints(point - step * d)) / (2 * step)
                     for d in np.eye(2 * N)]).T
rank = int(np.linalg.matrix_rank(jacobian, tol=1e-8))
assert rank == 2 * M + 3

# ---------- orthonormal projectors: strengths of V_NL ----------
strengths = np.sort(np.linalg.eigvals(B_nc @ ((beta_nc * w) @ beta_nc.T)).real)
scaled = beta_nc * np.sqrt(w)
operator = scaled.T @ B_nc @ scaled
dense = eigh(0.5 * (operator + operator.T), eigvals_only=True)
dense = np.sort(dense[np.argsort(-np.abs(dense))[:2]])
assert np.allclose(strengths, dense, rtol=1e-6, atol=1e-8)

# ---------- pseudo atom in the sphere, sine basis ----------
t_out, w_out = leggauss(600)
r_out = rc + 0.5 * (t_out + 1) * (box - rc)
w_out = 0.5 * w_out * (box - rc)
k_box = np.arange(1, 151) * np.pi / box
s_in = np.sqrt(2 / box) * np.sin(np.outer(k_box, x * rc))
s_out = np.sqrt(2 / box) * np.sin(np.outer(k_box, r_out))
p_box = (s_in * w) @ beta_nc.T
H = (np.diag(0.5 * k_box**2) + (s_in * w * v_loc) @ s_in.T
     + (s_out * w_out * potential(r_out)) @ s_out.T + p_box @ B_nc @ p_box.T)
levels = eigh(0.5 * (H + H.T), eigvals_only=True)
ps_valence = levels[np.argmin(np.abs(levels - valence_level))]
ps_next = levels[np.argmin(np.abs(levels - next_level))]
assert abs(ps_valence - valence_level) < 1e-5
ghosts = int(np.sum(levels < valence_level - 1e-4))

# ---------- output ----------
LB = EV * ANG
print(f"Core charge Z = {core_charge:.0f}, screening length = {screening*ANG:.2f} A")
print(f"Core radius = {rc*ANG:.2f} A, sphere radius = {box*ANG:.1f} A")
print(f"All-electron s levels 1, 2, 3 = {core_level*EV:.4f}, "
      f"{valence_level*EV:.4f}, {next_level*EV:.4f} eV")
print(f"Reference energies = {energies[0]*EV:.4f}, {energies[1]*EV:.4f} eV")
print(f"First reference energy = {energies[0]:.6f} hartree")
print("V_loc coefficients of 1, x^2, x^4 (x = r/rc) = "
      + ", ".join(f"{c*EV:.4f}" for c in loc) + " eV")
print("All-electron overlaps 11, 12, 22 = "
      + ", ".join(f"{ae_overlap[i, j]*ANG:.6f}" for i, j in ((0, 0), (0, 1), (1, 1)))
      + " A")
for name, q, B in (("all q = 0", q_nc, B_nc), ("only q12 = 0", q_big, B_big),
                   ("ultrasoft", q_us, B_us)):
    print(f"Set '{name}':")
    if name == "all q = 0":
        print(f"  largest |q_ij| = {np.max(np.abs(q))*ANG:.1e} A")
    else:
        print(f"  q11, q12, q22 = {q[0,0]*ANG:.6f}, {q[0,1]*ANG:.6f}, "
              f"{q[1,1]*ANG:.6f} A")
    print(f"  B11, B12, B21, B22 = {B[0,0]*LB:.5f}, {B[0,1]*LB:.5f}, "
          f"{B[1,0]*LB:.5f}, {B[1,1]*LB:.5f} eV A")
    print(f"  B12 - B21 = {(B[0,1]-B[1,0])*LB:.6f} eV A, "
          f"(e1-e2) q12 = {gap*q[0,1]*LB:.6f} eV A")
print(f"Ultrasoft D12, D21 = {D_us[0,1]*LB:.5f}, {D_us[1,0]*LB:.5f} eV A")
for i in range(2):
    print(f"Log derivative at e{i+1}: all-electron {log_ae(energies[i])/ANG:.6f}, "
          f"all q = 0 {log_nc(energies[i])/ANG:.6f} 1/A")
    a, b, c, d = [s / (ANG * EV) for s in slopes[i]]
    print(f"  energy slope: all-electron {a:.6f}, all q = 0 {b:.6f} 1/(A eV)")
    print(f"  energy slope: only q12 = 0 {c:.6f}, ultrasoft {d:.6f} 1/(A eV)")
    print(f"  slope error predicted from q{i+1}{i+1} = "
          f"{2*q_big[i,i]/(ANG*EV):.6f} 1/(A eV)")
print("Log derivatives away from the references (1/A):")
for e_ev in (-10.0, 2.5, 15.0):
    e = e_ev / EV
    print(f"  {e_ev:.1f} eV: all-electron {log_ae(e)/ANG:.5f}, all q = 0 "
          f"{log_nc(e)/ANG:.5f}, only q12 = 0 {log_big(e)/ANG:.5f}")
print(f"Matching conditions per function M = {M}, basis size N = {N}")
print(f"Independent constraints (Jacobian rank) = {rank}, "
      f"free parameters = {2*N-rank}")
print(f"Strengths of orthonormal projectors = {strengths[0]*EV:.4f}, "
      f"{strengths[1]*EV:.4f} eV")
print(f"Pseudo-atom levels matching s levels 2, 3 = {ps_valence*EV:.5f}, "
      f"{ps_next*EV:.5f} eV")
print(f"All-electron s levels 2, 3 = {valence_level*EV:.5f}, {next_level*EV:.5f} eV")
print(f"Lowest pseudo-atom level = {levels[0]*EV:.5f} eV")
print(f"Number of ghost levels below the valence level = {ghosts}")
print("no test failed")
```

Output:

```
Core charge Z = 3, screening length = 0.20 A
Core radius = 1.20 A, sphere radius = 16.0 A
All-electron s levels 1, 2, 3 = -41.7873, -5.0771, -1.9489 eV
Reference energies = -5.0771, 10.0000 eV
First reference energy = -0.186578 hartree
V_loc coefficients of 1, x^2, x^4 (x = r/rc) = -23.1910, 16.0556, -4.9237 eV
All-electron overlaps 11, 12, 22 = 0.345851, 0.462885, 0.641932 A
Set 'all q = 0':
  largest |q_ij| = 1.5e-15 A
  B11, B12, B21, B22 = 3.08849, 4.84294, 4.84294, 8.12538 eV A
  B12 - B21 = -0.000000 eV A, (e1-e2) q12 = -0.000000 eV A
Set 'only q12 = 0':
  q11, q12, q22 = -0.069170, -0.000000, -0.128386 A
  B11, B12, B21, B22 = 4.18981, 4.59348, 4.59348, -13.51557 eV A
  B12 - B21 = -0.000000 eV A, (e1-e2) q12 = 0.000000 eV A
Set 'ultrasoft':
  q11, q12, q22 = -0.045099, -0.102749, -0.211414 A
  B11, B12, B21, B22 = 3.86857, 7.66163, 6.11248, 12.63213 eV A
  B12 - B21 = 1.549147 eV A, (e1-e2) q12 = 1.549147 eV A
Ultrasoft D12, D21 = 6.63414, 6.63414 eV A
Log derivative at e1: all-electron 0.768493, all q = 0 0.768493 1/A
  energy slope: all-electron -0.090775, all q = 0 -0.090775 1/(A eV)
  energy slope: only q12 = 0 -0.108930, ultrasoft -0.090775 1/(A eV)
  slope error predicted from q11 = -0.018155 1/(A eV)
Log derivative at e2: all-electron -1.063259, all q = 0 -1.063259 1/A
  energy slope: all-electron -0.168487, all q = 0 -0.168487 1/(A eV)
  energy slope: only q12 = 0 -0.202184, ultrasoft -0.168487 1/(A eV)
  slope error predicted from q22 = -0.033697 1/(A eV)
Log derivatives away from the references (1/A):
  -10.0 eV: all-electron 1.18686, all q = 0 1.18562, only q12 = 0 1.22565
  2.5 eV: all-electron -0.01173, all q = 0 -0.01242, only q12 = 0 0.27172
  15.0 eV: all-electron -2.04986, all q = 0 -2.05520, only q12 = 0 -2.29221
Matching conditions per function M = 5, basis size N = 10
Independent constraints (Jacobian rank) = 13, free parameters = 7
Strengths of orthonormal projectors = 13.5138, 140.7979 eV
Pseudo-atom levels matching s levels 2, 3 = -5.07706, -1.94892 eV
All-electron s levels 2, 3 = -5.07706, -1.94886 eV
Lowest pseudo-atom level = -5.07706 eV
Number of ghost levels below the valence level = 0
no test failed
```
